# Why Antiphase Domains in GaP on Si(001) Broaden 002, Not 004: a numerical check

```python
"""Antiphase domains in a GaP film on Si(001): result under test.

Exchanging Ga and P on fixed sites gives F(002) -> -F(002), F(004) -> F(004).
With independent, exponentially distributed domain chords of means L1, L2
along x and other defects of correlation length xi, the line shape along qx
(integrated over qy) is
  002: m^2 Lor(1/xi) + (1-m^2) Lor(1/xi + 1/L1 + 1/L2), m=(L1-L2)/(L1+L2)
  004: Lor(1/xi)
where Lor(b) = 2b/(b^2+q^2) has FWHM 2b.  Lengths in nm, q in 1/nm.
All material parameters are rough, round model values.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

a_si, c_film = 0.543, 0.547        # in-plane cell = Si cell; film cell height
n_cells = 92                       # film thickness in cells
wavelength = 0.154
xi = 500.0
L_equal = 40.0
L_major, L_minor = 60.0, 30.0
f_ga = {2: 25.0, 4: 19.0}          # scattering factors at 002 and 004
f_p = {2: 11.0, 4: 8.0}
f_si = {2: 10.0, 4: 9.0}
tilt_deg = 0.01
buried_cells = 18
thickness = n_cells * c_film
q_bragg = {l: 2 * np.pi * l / c_film for l in (2, 4)}

# ---------- structure factors from explicit atoms ----------
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
quarter = np.array([.25, .25, .25])
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4


def structure_factor(hkl, ga, p, exchanged=False, bond_charge=0.0):
    """Sum over one cell; bond charge sits off-centre, nearer to P."""
    ga_sites = fcc + quarter if exchanged else fcc
    p_sites = fcc if exchanged else fcc + quarter
    direction = 1 if exchanged else -1

    def wave(sites):
        return np.exp(2j * np.pi * (sites @ np.array(hkl))).sum()
    total = ga * wave(ga_sites) + p * wave(p_sites)
    for bond in bonds:
        total += bond_charge * wave(p_sites + 0.4 * direction * bond)
    return total


ga_c, p_c = 23.7 + 0.8j, 11.3 + 0.4j       # complex: absorption included
for h in (0, 2, 4):
    for k in (0, 2, 4):
        for l in (2, 4, 6, 8):
            normal = structure_factor((h, k, l), ga_c, p_c)
            swapped = structure_factor((h, k, l), ga_c, p_c, True)
            sign = 1 if (h + k + l) % 4 == 0 else -1
            assert abs(swapped - sign * normal) < 1e-10
for l, sign in ((2, -1), (4, 1), (6, -1), (8, 1)):
    normal = structure_factor((0, 0, l), ga_c, p_c, False, 0.3)
    swapped = structure_factor((0, 0, l), ga_c, p_c, True, 0.3)
    assert abs(swapped - sign * normal) < 1e-10

# exchanged crystal = original turned 90 degrees about z, then shifted
turn = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
shift = np.array([.25, -.25, -.25])


def site_set(sites):
    return {tuple(v) for v in np.rint(4 * sites).astype(int) % 4}


assert site_set(fcc @ turn.T + shift) == site_set(fcc + quarter)
assert site_set((fcc + quarter) @ turn.T + shift) == site_set(fcc)

F = {l: structure_factor((0, 0, l), f_ga[l], f_p[l]) for l in (2, 4)}
F_swap = {l: structure_factor((0, 0, l), f_ga[l], f_p[l], True)
          for l in (2, 4)}
assert abs(F[2] - 4 * (f_ga[2] - f_p[2])) < 1e-10
assert abs(F[4] - 4 * (f_ga[4] + f_p[4])) < 1e-10

# ---------- terraces: same first layer, single or double step ----------
planes = np.arange(4 * n_cells)
for steps, unlike in ((1, True), (2, False)):
    upper_z = steps * a_si / 4 + planes[:40] * c_film / 4
    nearest = np.rint(upper_z / (c_film / 4)).astype(int)
    differs = (nearest % 2) != (planes[:40] % 2)
    assert np.all(differs == unlike)


def column(qz, l, exchanged_cells=0, base=0.0):
    """Amplitude of a film column; its lowest cells may be exchanged."""
    is_ga = planes % 2 == 0
    is_ga = np.where(planes < 4 * exchanged_cells, ~is_ga, is_ga)
    factors = 2 * np.where(is_ga, f_ga[l], f_p[l])
    return np.sum(factors * np.exp(1j * qz * (base + planes * c_film / 4)))


def diffuse_share(amp1, amp2):
    """Non-sharp share for two column kinds of equal area."""
    mean_sq = (abs(amp1)**2 + abs(amp2)**2) / 2
    return 1 - abs((amp1 + amp2) / 2)**2 / mean_sq


step_phase = 2 * np.pi * (1 - a_si / c_film)
step_share = {l: diffuse_share(column(q_bragg[l], l),
                               column(q_bragg[l], l, 0, a_si / 4))
              for l in (2, 4)}
assert abs(step_share[4] - np.sin(step_phase / 2)**2) < 1e-10
assert abs(step_share[2] - np.cos(step_phase / 4)**2) < 1e-10

# ---------- width along qz; horizontal and buried walls ----------
def width_qz(l, exchanged_cells):
    q0 = q_bragg[l]
    half = abs(column(q0, l, exchanged_cells))**2 / 2
    span = 2 * np.pi / thickness

    def excess(q):
        return abs(column(q, l, exchanged_cells))**2 - half
    return brentq(excess, q0, q0 + span) - brentq(excess, q0 - span, q0)


qz_width = {l: width_qz(l, 0) for l in (2, 4)}
for l in (2, 4):
    for cells in (0, n_cells):
        assert abs(width_qz(l, cells) * thickness / 5.566 - 1) < 0.01
half_wall = {l: abs(column(q_bragg[l], l, n_cells // 2)
                    / column(q_bragg[l], l))**2 for l in (2, 4)}
assert half_wall[2] < 1e-12 and abs(half_wall[4] - 1) < 1e-10
buried_share = diffuse_share(column(q_bragg[2], 2),
                             column(q_bragg[2], 2, buried_cells))
u = buried_cells / n_cells
assert abs(buried_share - 2 * u**2 / (1 + (1 - 2 * u)**2)) < 1e-10

# ---------- line shape along qx: law against simulated domains ----------
def lorentz(q, b):
    return 2 * b / (b**2 + q**2)


def law_002(q, l1, l2):
    m = (l1 - l2) / (l1 + l2)
    return (m**2 * lorentz(q, 1 / xi)
            + (1 - m**2) * lorentz(q, 1 / xi + 1 / l1 + 1 / l2))


rng = np.random.default_rng(7)
n_col, n_runs = 2**16, 300
x = np.arange(n_col) * a_si
length = n_col * a_si
q_grid = 2 * np.pi * np.fft.fftfreq(n_col, a_si)


def random_domains(l1, l2):
    """True where the crystal is of the first kind."""
    pairs = int(1.6 * length / (l1 + l2))
    start_first = rng.random() < l1 / (l1 + l2)
    means = np.tile([l1, l2] if start_first else [l2, l1], pairs)
    edges = np.cumsum(rng.exponential(means))
    assert edges[-1] > length
    return (np.searchsorted(edges, x) % 2 == 0) == start_first


def random_phase_blocks():
    edges = np.cumsum(rng.exponential(xi, 200))
    assert edges[-1] > length
    phases = np.exp(2j * np.pi * rng.random(201))
    return phases[np.searchsorted(edges, x)]


spectra = {"002 equal": 0.0, "002 unequal": 0.0, "004 equal": 0.0}
for run in range(n_runs):
    blocks = random_phase_blocks()
    equal = random_domains(L_equal, L_equal)
    unequal = random_domains(L_major, L_minor)
    for name, mask, l in (("002 equal", equal, 2),
                          ("002 unequal", unequal, 2),
                          ("004 equal", equal, 4)):
        field = np.where(mask, F[l], F_swap[l]) / abs(F[l]) * blocks
        power = np.abs(np.fft.fft(field))**2
        spectra[name] = spectra[name] + power * a_si / n_col / n_runs
laws = {"002 equal": law_002(q_grid, L_equal, L_equal),
        "002 unequal": law_002(q_grid, L_major, L_minor),
        "004 equal": lorentz(q_grid, 1 / xi)}
bands = [(0, .001), (.001, .003), (.003, .01), (.01, .03),
         (.03, .06), (.06, .1), (.1, .2)]
worst = {}
for name in spectra:
    errors = []
    for low, high in bands:
        chosen = (abs(q_grid) >= low) & (abs(q_grid) < high)
        errors.append(abs(spectra[name][chosen].mean()
                          / laws[name][chosen].mean() - 1))
    worst[name] = max(errors)
    # sampling noise of about 2 % and finite-length bias of about 1.5 %
    assert worst[name] < 0.08, (name, errors)

for l1, l2 in ((L_equal, L_equal), (L_major, L_minor)):
    area = sum(quad(law_002, lo, hi, args=(l1, l2))[0]
               for lo, hi in ((0, .02), (.02, .5), (.5, np.inf))) / np.pi
    assert abs(area - 1) < 1e-6


def fwhm(shape):
    return 2 * brentq(lambda q: shape(q) - shape(0.0) / 2, 0, 1)


w002 = fwhm(lambda q: law_002(q, L_equal, L_equal))
w004 = fwhm(lambda q: lorentz(q, 1 / xi))
w_uneq = fwhm(lambda q: law_002(q, L_major, L_minor))
w_broad = 2 * (1 / xi + 1 / L_major + 1 / L_minor)
assert abs(w002 - (2 / xi + 4 / L_equal)) < 1e-9
m_uneq = (L_major - L_minor) / (L_major + L_minor)
peak_drop = lorentz(0.0, 1 / xi) / law_002(0.0, L_equal, L_equal)

# regular stripes: satellites, no central peak
samples = 4096
stripe = np.where(np.arange(samples) < samples // 2, 1.0, -1.0)
share = np.abs(np.fft.fft(stripe))**2 / samples**2
stripe_first = share[1] + share[-1]
assert share[0] < 1e-12 and abs(stripe_first - 8 / np.pi**2) < 1e-4

# integration over qy leaves the correlation along lines in x only
noise = np.fft.fft2(rng.normal(size=(128, 128)))
k = np.fft.fftfreq(128)
smooth = np.exp(-300 * (k[:, None]**2 + k[None, :]**2))
pattern = np.where(np.fft.ifft2(noise * smooth).real > 0, 1.0, -1.0)
integrated = (np.abs(np.fft.fft2(pattern))**2).sum(axis=0) / 128**3
line_corr = np.array([(pattern * np.roll(pattern, -s, axis=1)).mean()
                      for s in range(128)])
assert np.allclose(np.fft.ifft(integrated).real * 128, line_corr * 128 / 128
                   * 1.0 * (integrated.sum() / line_corr[0]), atol=1e-9)

# ---------- sizes of neglected effects ----------
r_e = physical_constants["classical electron radius"][0] * 1e9
theta = {l: np.arcsin(q_bragg[l] * wavelength / (4 * np.pi)) for l in (2, 4)}
volume = a_si**2 * c_film
reflect = {l: r_e * wavelength * abs(F[l]) * thickness
           / (volume * np.sin(theta[l])) for l in (2, 4)}
rod = {l: 2 * f_si[l] / abs(1 - np.exp(1j * q_bragg[l] * a_si / 4))
       / abs(column(q_bragg[l], l)) for l in (2, 4)}
omega = {2: np.degrees(w002 / q_bragg[2]), 4: np.degrees(w004 / q_bragg[4])}
tilt_q = {l: np.radians(tilt_deg) * q_bragg[l] for l in (2, 4)}
curvature = q_bragg[2] * (1 - np.cos(np.radians(omega[2] / 2)))
assert max(reflect.values()) < 0.1 and max(rod.values()) < 0.1
assert curvature < 0.01 * qz_width[2]

print(f"Si cell, film cell height: {a_si}, {c_film} nm")
print(f"film: {n_cells} cells, thickness {thickness:.1f} nm")
print(f"wavelength {wavelength} nm; xi {xi:.0f} nm")
print(f"equal domains L {L_equal:.0f} nm")
print(f"unequal domains {L_major:.0f} and {L_minor:.0f} nm")
for l in (2, 4):
    print(f"00{l}: f_Ga {f_ga[l]:.0f}, f_P {f_p[l]:.0f}, "
          f"f_Si {f_si[l]:.0f} electrons")
    print(f"00{l}: F normal {F[l].real:.0f}, "
          f"exchanged {F_swap[l].real:.0f} electrons")
    print(f"00{l}: q {q_bragg[l]:.2f} nm^-1, "
          f"Bragg angle {np.degrees(theta[l]):.2f} deg")
print(f"equal: 002 FWHM in qx {w002:.4f} nm^-1")
print(f"equal: 004 FWHM in qx {w004:.4f} nm^-1")
print(f"equal: width ratio 002/004 {w002 / w004:.1f}")
print(f"equal: 002 rocking FWHM with analyser crystal {omega[2]:.3f} deg")
print(f"equal: 004 rocking FWHM with analyser crystal {omega[4]:.4f} deg")
print(f"equal: 002 peak lowered by factor {peak_drop:.1f}")
print(f"unequal: m {m_uneq:.3f}, sharp share of 002 {m_uneq**2:.3f}")
print(f"unequal: FWHM of broad part {w_broad:.4f} nm^-1")
print(f"unequal: FWHM of whole 002 peak {w_uneq:.4f} nm^-1")
for name in worst:
    print(f"simulation vs law, {name}: worst band {100*worst[name]:.1f} %")
print(f"stripes of {L_equal:.0f} nm: satellites at +-"
      f"{np.pi / L_equal:.4f} nm^-1")
print(f"stripes: share in first satellite pair {stripe_first:.3f}")
print(f"qz FWHM 002, 004: {qz_width[2]:.4f}, {qz_width[4]:.4f} nm^-1")
print(f"wall at half height: 002 centre {half_wall[2]:.1e}, "
      f"004 centre {half_wall[4]:.3f} of full")
print(f"flat-topped domains closed at {buried_cells * c_film:.1f} nm: "
      f"002 broad share at qz centre {buried_share:.3f}")
print(f"step misfit: 004 phase {step_phase:.4f} rad")
print(f"step misfit: 004 broad share {step_share[4]:.1e}")
print(f"step misfit: 002 broad share {step_share[2]:.5f}")
print(f"tilt {tilt_deg} deg: adds scale {tilt_q[2]:.4f} (002), "
      f"{tilt_q[4]:.4f} (004) nm^-1")
print(f"substrate rod/film amplitude: {rod[2]:.4f} (002), "
      f"{rod[4]:.4f} (004)")
print(f"film amplitude reflectivity: {reflect[2]:.4f} (002), "
      f"{reflect[4]:.4f} (004)")
print(f"scan curvature at 002 half-width: {curvature:.1e} nm^-1")
print("PASS")
```

It prints:

```
Si cell, film cell height: 0.543, 0.547 nm
film: 92 cells, thickness 50.3 nm
wavelength 0.154 nm; xi 500 nm
equal domains L 40 nm
unequal domains 60 and 30 nm
002: f_Ga 25, f_P 11, f_Si 10 electrons
002: F normal 56, exchanged -56 electrons
002: q 22.97 nm^-1, Bragg angle 16.35 deg
004: f_Ga 19, f_P 8, f_Si 9 electrons
004: F normal 108, exchanged 108 electrons
004: q 45.95 nm^-1, Bragg angle 34.27 deg
equal: 002 FWHM in qx 0.1040 nm^-1
equal: 004 FWHM in qx 0.0040 nm^-1
equal: width ratio 002/004 26.0
equal: 002 rocking FWHM with analyser crystal 0.259 deg
equal: 004 rocking FWHM with analyser crystal 0.0050 deg
equal: 002 peak lowered by factor 26.0
unequal: m 0.333, sharp share of 002 0.111
unequal: FWHM of broad part 0.1040 nm^-1
unequal: FWHM of whole 002 peak 0.0055 nm^-1
simulation vs law, 002 equal: worst band 0.4 %
simulation vs law, 002 unequal: worst band 3.2 %
simulation vs law, 004 equal: worst band 1.6 %
stripes of 40 nm: satellites at +-0.0785 nm^-1
stripes: share in first satellite pair 0.811
qz FWHM 002, 004: 0.1106, 0.1106 nm^-1
wall at half height: 002 centre 1.0e-28, 004 centre 1.000 of full
flat-topped domains closed at 9.8 nm: 002 broad share at qz centre 0.056
step misfit: 004 phase 0.0459 rad
step misfit: 004 broad share 5.3e-04
step misfit: 002 broad share 0.99987
tilt 0.01 deg: adds scale 0.0040 (002), 0.0080 (004) nm^-1
substrate rod/film amplitude: 0.0019 (002), 0.0394 (004)
film amplitude reflectivity: 0.0269 (002), 0.0260 (004)
scan curvature at 002 half-width: 5.9e-05 nm^-1
PASS
```
